# Hydrogen concentration a thin oxide needs to supply its silicon interface

## Question

An interface between silicon and silicon dioxide is to receive $10^{12}$ hydrogen atoms per square centimetre. The oxide is 5 nm thick and is the only source. What average concentration of releasable hydrogen must it hold, and how does the answer change with thickness, losses, electric field and isotope?

## Answer

### The atom budget

Let $x$ be the depth in the oxide, with the gate at $x=0$ and silicon at $x=L$. Let $c_0(x)$ be the initial number of releasable atoms per volume. "Releasable" means that the atom becomes mobile within the time considered; hydrogen that stays bound is not counted. Atoms are counted, so a hydrogen molecule counts as two.

A column of unit area holds

$$\int_0^L c_0(x)\,dx=nL,\qquad n=\frac1L\int_0^L c_0(x)\,dx .$$

If a fraction $\eta$ of these atoms reaches silicon, the supply per area is $N=\eta nL$, and therefore

$$n=\frac{N}{\eta L}.$$

For complete delivery, $\eta=1$. With $L=5\ \mathrm{nm}=5\times10^{-7}\ \mathrm{cm}$,

$$n=\frac{10^{12}\ \mathrm{cm^{-2}}}{5\times10^{-7}\ \mathrm{cm}}=2\times10^{18}\ \mathrm{cm^{-3}},$$

or $2\times10^{-6}$ per cubic angstrom. Since $\eta\le1$, this is the least average that suffices when the oxide is the only source. If other layers deliver $S$ atoms per area, $N$ is replaced by $N-S$. Supply here means arrival: whether an atom then reacts at the interface is a separate matter.

At fixed $N$ and $\eta$, the requirement varies as $1/L$. A thickness error of 0.2 nm moves it to $2.08\times10^{18}$ (thinner) or $1.92\times10^{18}\ \mathrm{cm^{-3}}$ (thicker). If 0.5 nm of the oxide stores no hydrogen, the average in the remaining 4.5 nm must be $2.22\times10^{18}\ \mathrm{cm^{-3}}$.

### What the concentration means

A rough mass density of 2.2 g/cm³ gives $2.21\times10^{22}$ SiO$_2$ units per cubic centimetre. The requirement is about 91 hydrogen atoms per million units, which is dilute chemically.

It is also dilute geometrically. The lateral spacing $N^{-1/2}$ is 10 nm, twice the oxide thickness, so $n$ is an average over many columns. A square of side 50 nm covers 25 atoms on average. If $A$ atoms are placed independently on a large area, and each has probability $p$ of lying above the square, the count has mean $Ap$ and variance $Ap(1-p)$. For small $p$ the two are equal, so the standard deviation is $\sqrt{25}=5$, or 20% of the mean. A small device can thus depart noticeably from the average.

### When delivery is complete

The algebra uses atomic units, in which the proton charge is 1. Let $F$ be the electric field toward silicon, $D$ the diffusion coefficient and $kT$ the thermal energy. For mobile protons the current density is

$$J=-D\,\frac{\partial c}{\partial x}+\frac{DF}{kT}\,c,\qquad \frac{\partial c}{\partial t}=-\frac{\partial J}{\partial x}.$$

The drift coefficient follows from equilibrium: the Boltzmann profile $c\propto e^{Fx/kT}$ must carry no current. Neutral atoms have no drift term. All atoms are taken to be mobile from $t=0$.

To find how many atoms reach silicon, multiply the transport equation by a function $h(x)$ and integrate by parts twice:

$$\frac{d}{dt}\int_0^L hc\,dx=-[hJ]_0^L-D[h'c]_0^L+D\int_0^L c\left(h''+\frac{F}{kT}h'\right)dx .$$

Choose $h$ so that the last bracket vanishes, with $h(L)=1$. Silicon absorbs every arriving atom, so $c(L,t)=0$.

If the gate blocks hydrogen, $J(0,t)=0$, and the remaining boundary term vanishes when $h'(0)=0$. The equation for $h$ gives $h'\propto e^{-Fx/kT}$; the gate condition makes the prefactor zero, hence $h=1$. What remains is $d(\int c\,dx)/dt=-J(L,t)$. The oxide finally empties, so integration over time gives $N=\int c_0\,dx$. Delivery is complete for any initial profile.

"Finally" can be very long if the field drives protons away from silicon. To find the mean arrival time $T(x)$ of an atom starting at $x$, put $h=T$ in the identity above, with $D[T''+(F/kT)T']=-1$, $T'(0)=0$ and $T(L)=0$. The boundary terms vanish and $d(\int Tc\,dx)/dt=-\int c\,dx$. Integration over time gives $\int Tc_0\,dx=\int_0^\infty\!\int c\,dx\,dt$, which is the total time the atoms spend in the oxide, so $T$ is indeed the mean arrival time. With $a=FL/kT$, one integration gives $T'=-(L/aD)(1-e^{-ax/L})$, and a second gives

$$T(0)=\frac{L^2}{Da^2}\left(a-1+e^{-a}\right).$$

For large negative $a$ this is about $L^2e^{|a|}/(Da^2)$, which grows almost exponentially. A blocking gate then secures complete delivery formally, but not within a useful time.

### An absorbing gate

If the gate also absorbs hydrogen, $c(0,t)=0$. The boundary terms now leave only the current into silicon if $h(0)=0$ and $h(L)=1$. Integration over time gives

$$N=\int_0^L h(x)c_0(x)\,dx,\qquad
\eta=\frac{\int_0^L hc_0\,dx}{\int_0^L c_0\,dx}.$$

For a single atom starting at $x$, this makes $h(x)$ the probability of reaching silicon before the gate.

**Without a field.** Here $h''=0$, so $h=x/L$, and $\eta$ is the mean initial depth divided by $L$. A uniform profile has $\eta=1/2$ and requires $4\times10^{18}\ \mathrm{cm^{-3}}$. The profile now matters. For $c_0\propto e^{-x/\ell}$, piled up at the gate,

$$\eta=\frac{\int_0^L x e^{-x/\ell}dx}{L\int_0^L e^{-x/\ell}dx}
=\frac{\ell}{L}-\frac{1}{e^{L/\ell}-1}.$$

With $\ell=1$ nm this is 0.193, and the requirement rises to $1.04\times10^{19}\ \mathrm{cm^{-3}}$. Most of these atoms start close to the absorbing gate and are lost there.

**With a field.** Integrating $h'\propto e^{-ax/L}$ with the two end conditions gives

$$h(x)=\frac{1-e^{-ax/L}}{1-e^{-a}}.$$

The average over a uniform initial profile is

$$\eta(a)=\frac{1}{1-e^{-a}}\left[1-\frac{1-e^{-a}}{a}\right]
=\frac{1}{1-e^{-a}}-\frac1a .$$

For small $a$, $1-e^{-a}=a(1-a/2+a^2/6-\cdots)$. Its inverse is $1/a+1/2+a/12+\cdots$, so $\eta\approx1/2+a/12$. For large positive $a$, $\eta\approx1-1/a$. Reversing the field exchanges the two faces, hence $\eta(-a)=1-\eta(a)$.

At 400 K, $kT=0.03447$ eV. A field of 5 MV/cm across 5 nm gives 2.5 V, so $a=2.5/0.03447\approx72.5$. For protons driven toward silicon, $\eta=0.986$ and the required average is $2.03\times10^{18}\ \mathrm{cm^{-3}}$. For this uniform profile and a uniform field, the absorbing gate has little effect in this direction; hydrogen piled up at the gate would lose more. The model omits the image attraction of a proton to each face. Near a metal gate the image field $1/(16\pi\varepsilon d^2)$, with $\varepsilon$ the oxide permittivity and $d$ the distance to the gate, exceeds 5 MV/cm for $d$ below about 0.4 nm. A classical image potential cut off at 0.1 to 0.3 nm lowers $\eta$ to roughly 0.92 to 0.96 in this direction, and raises it to roughly 0.02 to 0.08 in the opposite one. For the opposite field, $\eta=0.0138$ and the continuum formula asks for $1.45\times10^{20}\ \mathrm{cm^{-3}}$.

The second number should not be trusted in detail. The atoms that escape against the field come from a layer of thickness about $L/a=0.07$ nm, which is thinner than an atomic hop. Consider instead hops of length $L/17=0.294$ nm, with 16 sites between the faces. The energy drop per hop is $4.27\,kT$. Detailed balance sets the ratio of forward to backward hopping rates to $e^{a/17}$. At site $i$, the arrival probability $h_i$ is the average of its neighbours' values weighted by these rates, so

$$h_{i+1}-h_i=e^{-a/17}(h_i-h_{i-1}).$$

Summing this geometric series with $h_0=0$ and $h_{17}=1$ reproduces the continuum $h(x)$ at the sites. The average over the sites differs, however, because no site lies inside the thin layer. It is 0.9991 toward silicon and 0.00089 away from it. The favourable case changes by little more than 1%. The adverse requirement becomes about $2\times10^{21}\ \mathrm{cm^{-3}}$, some fifteen times the continuum value. This factor belongs to the chosen lattice: it is about 6 for 25 hops and about 64 for 12 hops, and it shrinks further if the outermost sites lie closer to the faces. Both models say that the oxide is a poor proton source against this field; neither fixes how poor. Both also hold the field fixed, which fails at such high proton concentrations, as the section on proton charge shows.

### Permanent trapping

Suppose the gate blocks and the atoms are neutral, but each mobile atom is permanently trapped at rate $k_t$. The transport equation gains $-k_tc$, so the condition on $h$ becomes

$$Dh''=k_th,\qquad h'(0)=0,\qquad h(L)=1 .$$

With $\lambda=\sqrt{D/k_t}$, the solution is $h=\cosh(x/\lambda)/\cosh(L/\lambda)$. For a uniform profile,

$$\eta=\frac1L\int_0^L\frac{\cosh(x/\lambda)}{\cosh(L/\lambda)}dx
=\frac{\tanh(L/\lambda)}{L/\lambda},\qquad
n=\frac{N}{\lambda\tanh(L/\lambda)}.$$

For $L\ll\lambda$, the simple law $n=N/L$ returns. For $L\gg\lambda$, $n$ approaches $N/\lambda$: extra thickness no longer helps, because the chance of arrival falls as $e^{-d/\lambda}$ with the distance $d$ from silicon. About 63% of the atoms that arrive start within one trapping length of it. For $\lambda=10$ nm in the 5 nm oxide, $\eta=0.924$ and $n=2.16\times10^{18}\ \mathrm{cm^{-3}}$, an 8% increase.

### Hydrogen and deuterium

For neutral atoms with a blocking gate and no traps, the mean arrival time obeys $DT''=-1$, with $T'(0)=0$ and $T(L)=0$. Hence

$$T(x)=\frac{L^2-x^2}{2D},\qquad
\bar T=\frac1L\int_0^L T\,dx=\frac{L^2}{3D}.$$

For the round value $D=1\ \mathrm{nm^2/s}$ for hydrogen, $\bar T=25/3=8.33$ s.

Replacing hydrogen by deuterium changes this time but not the number that finally arrives, as long as $\eta$ is unchanged. With two absorbing faces, $\eta$ depends on $F/kT$ and not on $D$. With traps it depends on $k_t/D$, so an isotope effect in the budget appears if $k_t$ and $D$ scale differently. Slower release of one isotope would also change what counts as releasable in a given time.

In a classical harmonic well the attempt frequency varies as $m^{-1/2}$. If the barrier and hop length are the same for both isotopes, then $D_H/D_D=1.414$, the square root of the mass ratio (1.998 for the atoms, 1.999 for the nuclei), and the deuterium time is 11.8 s.

The vibration need not be classical at 400 K. Let $\omega$ be the frequency of the well mode along the hop, and $u=\omega/kT$ in atomic units. The partition function of the well is

$$Q=\sum_{j=0}^{\infty}e^{-(j+1/2)u}=\frac{1}{2\sinh(u/2)}.$$

Transition-state theory makes the hopping rate proportional to $e^{-E/kT}/Q$, where $E$ is the barrier measured from the bottom of the well. If the isotopes share the same potential, and modes at the saddle, other well modes and tunnelling are ignored,

$$\frac{D_H}{D_D}=\frac{\sinh(u_H/2)}{\sinh(u_D/2)}.$$

For small $u$ this returns the classical square root. A vibrational quantum of 0.1 eV for hydrogen becomes $0.1/1.414=0.0707$ eV for deuterium. The ratio is then 1.66 and the deuterium time is 13.8 s. Within this one-mode model, quantization makes deuterium slower still, since its lower zero-point energy leaves a higher effective barrier. The ratio depends strongly on the assumed quantum: the same formula gives 3.0 for 0.26 eV and 6.8 for 0.45 eV, values closer to bond stretches. The omitted effects can shift it as well, so 1.66 is not a prediction for a particular oxide.

### Pairing into molecules

Atoms may meet and form molecules before they reach silicon. Around an absorbing sphere of radius $R$, the steady concentration is $n(1-R/r)$, which vanishes at $r=R$ and tends to $n$ far away. The inward flux through the sphere is $4\pi R^2D_{\rm rel}(n/R)=4\pi D_{\rm rel}Rn$. For two equally mobile atoms $D_{\rm rel}=2D$, so each atom pairs at rate $8\pi DRn$, and the concentration loses $8\pi DRc^2$ per unit time.

To leading order, use the concentration without pairing. Write $c=ng(x,t)$ for a uniform start, a blocking gate and no field. With $q_j=(j+1/2)\pi/L$,

$$g=\sum_j b_j\cos(q_jx)e^{-Dq_j^2t},\qquad b_j=\frac{2\sin(q_jL)}{q_jL}.$$

Denote the average over depth by $\langle\ \rangle$. Since the cosines are orthogonal and $\langle\cos(q_jx)\rangle=b_j/2$,

$$\langle g^2\rangle(t)=\frac12\sum_jb_j^2e^{-2Dq_j^2t}=\langle g\rangle(2t).$$

The time integral of the surviving fraction $\langle g\rangle$ is the mean arrival time $L^2/(3D)$. The integral of $\langle g^2\rangle$ is half of this, $L^2/(6D)$, and the paired fraction is

$$P\approx8\pi DRn\,\frac{L^2}{6D}=\frac{4\pi}{3}RnL^2=\frac{4\pi}{3}RNL .$$

The last form uses $nL=N$. As long as $P$ is small, pairing at fixed areal content grows in proportion to thickness. It does not depend on $D$. For $R=0.3$ nm and $n=0.002\ \mathrm{nm^{-3}}$,

$$P\approx\frac{4\pi}{3}(0.3)(0.002)(25)=0.063 .$$

Solving the nonlinear diffusion equation gives 5.7%, slightly less because pairing lowers the concentration that drives it. If every molecule were lost to the interface, the required average would rise by about 6%. If molecules react there later, the loss is smaller. This is a mean-field average for atoms placed at random and released together. The steady capture rate assumes that $R$ is much smaller than $L$; here $R/L=0.06$.

### Charge carried by the protons

If all the atoms are protons, spread uniformly, they alter the field. Hold both face potentials fixed. By symmetry the added field is zero at mid-depth, so Gauss's law assigns half the charge to each face. The added face field is $N/(2\varepsilon)$, where $\varepsilon$ is the permittivity. With a relative permittivity of 3.9 this is 0.232 MV/cm, or 4.6% of the applied field. This smeared field is a modest correction when the oxide holds just $N$ protons per area; it does not include the image force on each single proton, which is stronger close to a face. In general it holds $N/\eta$, and the added field grows by the factor $1/\eta$. For an absorbing gate and a field away from silicon, the continuum value $\eta=0.0138$ would give about 17 MV/cm, more than three times the applied field. Near silicon the net field would then point toward silicon and drive protons there. The fixed-field requirements found for that case are therefore not self-consistent; they show only that a content near $N$ is far from enough.

### Beside a real gate oxide

A 5 nm thermal oxide at 400 K and 5 MV/cm is roughly in the regime of bias-temperature stress, and the field is about half a rough breakdown field of 10 MV/cm. The diffusion coefficient, trapping length, pairing radius and vibrational quantum are round model parameters. The chosen $D$ is very low for freely moving atomic hydrogen and better represents motion slowed by reversible traps, so the times in seconds are illustrative. The assumption that the oxide is a closed source with a blocking gate may also fail in a device. For neutral atoms and a uniform profile, an absorbing gate doubles the requirement; if neighbouring layers supply half of the atoms, it is halved. Electron tunnelling may affect release and charge state, which this estimate does not model. The figure $2\times10^{18}\ \mathrm{cm^{-3}}$ is therefore a budget for stated conditions, not a measured hydrogen content. The numerical output below lists the values for each case.

## Table of computed values

```
Required supply N: 1e+12 cm^-2
Oxide thickness L: 5 nm
Oxide thickness L, converted: 5e-07 cm
Required mean, complete delivery: 2e+18 cm^-3
Same, converted: 2e-06 angstrom^-3
SiO2 mass density, rough input: 2.2 g/cm^3
SiO2 formula units: 2.21e+22 cm^-3
Hydrogen per SiO2 unit: 91 ppm
Lateral spacing N^(-1/2): 10 nm
Side of sample square: 50 nm
Mean atoms under square: 25
Standard deviation of count: 5
Delivered fraction, absorbing gate, no field: 0.5
Required mean, absorbing gate, no field: 4e+18 cm^-3
Decay length of gate-piled profile: 1 nm
Delivered fraction, gate-piled: 0.193
Required mean, gate-piled: 1.04e+19 cm^-3
Temperature: 400 K
Thermal energy kT: 0.03447 eV
Oxide field: 5 MV/cm
Oxide voltage: 2.5 V
Energy drop over kT, a: 72.53
Delivered fraction, field toward Si: 0.9862
Required mean, field toward Si: 2.028e+18 cm^-3
Delivered fraction, field away from Si: 0.0138
Required mean, field away from Si: 1.45e+20 cm^-3
Hop length: 0.294 nm
Energy drop per hop over kT: 4.27
Hopping-lattice fraction, toward Si: 0.9991
Hopping-lattice fraction, away from Si: 0.00089
Trapping length: 10 nm
Delivered fraction with trapping: 0.924
Required mean with trapping: 2.16e+18 cm^-3
Model diffusion coefficient of H: 1 nm^2/s
Mean arrival time, H: 8.33 s
Deuteron/proton mass ratio: 1.999
Classical ratio D_H/D_D: 1.414
Mean arrival time, D, classical: 11.8 s
Vibrational quantum of H: 0.1 eV
Vibrational quantum of D: 0.0707 eV
Quantized-well ratio D_H/D_D: 1.66
Mean arrival time, D, quantized well: 13.8 s
Pairing radius: 0.3 nm
Paired fraction, first order: 6.28 %
Paired fraction, nonlinear run: 5.69 %
Layer storing no hydrogen: 0.5 nm
Required mean in remaining oxide: 2.22e+18 cm^-3
Thickness error, plus or minus: 0.2 nm
Required mean, thinner oxide: 2.08e+18 cm^-3
Required mean, thicker oxide: 1.92e+18 cm^-3
Relative permittivity of SiO2, rough input: 3.9
Face field if all atoms are protons: 0.232 MV/cm
Face field over applied field: 4.6 %
```
